\section*{Is the roughness height from a linear mobility fit the physical height?}

\section*{Question}

I am modelling electrons in a 2.5 nm silicon (100) film between oxide barriers at 300 K. For surface roughness I use the usual linear matrix element: the derivative of the subband level with respect to film width, times the Fourier component of the interface displacement. With a correlation length of 3 nm, a roughness-limited mobility of 1200 cm$^2$/Vs requires an rms amplitude of 0.50 nm.

I had taken this to be the physical height of the interface. A colleague puts the same 0.50 nm into a model that keeps the full dependence of the level on width, and obtains a much lower mobility. Is one of the calculations wrong? Can I compare my 0.50 nm with a height measured on the interface? And does a nonlinear model always ask for a smaller height?

\section*{Answer}

Both calculations can be right. Your fit determines the strength of a random potential. Turning that strength into a height requires a law connecting the two, and you and your colleague use different laws. The difference can be worked out for a film in which one interface is rough and the other flat.

\subsection*{What the linear fit determines}

Let the local width be $W(\mathbf r)=W_0+\Delta(\mathbf r)$, where $\Delta$ is a Gaussian random field with zero mean, rms height $\sigma$ and
\begin{equation}
\langle\Delta(\mathbf r)\Delta(0)\rangle=\sigma^2c(r),\qquad c(r)=e^{-r^2/\Lambda^2}.
\end{equation}
I assume that the roughness varies slowly enough along the film for the electron to remain in the lowest level $E(W)$ of the local width. This level then acts as a potential for the motion in the plane. Its mean only shifts the energy zero; its fluctuations scatter.

For a well of mass $m_w$ between barriers of height $V_B$ and mass $m_b$, define $k_z=\sqrt{2m_wE}/\hbar$ and $\kappa=\sqrt{2m_b(V_B-E)}/\hbar$. Continuity of the envelope and of its derivative divided by the mass gives, for the lowest even state,
\begin{equation}
\tan\theta=\rho,\qquad \theta=\frac{k_zW}{2},\qquad \rho=\frac{m_w\kappa}{m_bk_z}.
\label{level}
\end{equation}
To find the slope, differentiate $\theta=\arctan\rho$. Since $dk_z/dE=k_z/2E$ and $d\kappa/dE=-\kappa/2(V_B-E)$,
\begin{equation}
\frac1\rho\frac{d\rho}{dE}=-\frac{1}{2(V_B-E)}-\frac1{2E}=-\frac{V_B}{2E(V_B-E)} .
\end{equation}
With $\rho/(1+\rho^2)=\sin\theta\cos\theta$, the differentiated condition is
\begin{equation}
\frac{k_z}{2}\frac{dW}{dE}+\frac{k_zW}{4E}=-\sin\theta\cos\theta\,\frac{V_B}{2E(V_B-E)} .
\end{equation}
Now write $V_B/(V_B-E)=1+E/(V_B-E)$ and use $E/(V_B-E)=m_bk_z^2/(m_w\kappa^2)$. Because $\sin\theta=\rho\cos\theta$, the second part becomes $\cos^2\theta/\kappa$ after division by $k_z$. Hence
\begin{equation}
E'(W)=-\frac{E}{\dfrac W2+\dfrac{\sin k_zW}{2k_z}+\dfrac{\cos^2(k_zW/2)}{\kappa}} .
\label{slope}
\end{equation}
The level falls as the film widens. The linear model replaces the fluctuating level by $E'(W_0)\Delta$, so height enters the scattering rate only through the product $|E'(W_0)|\sigma$. That product is what your mobility fit measures, given the correlation function and the rest of the transport model.

\subsection*{The same height in the nonlinear model}

Put $\Delta=\sigma z$, with $z$ a unit normal variable, and expand
\begin{equation}
E(W_0+\sigma z)=\sum_{n\ge0}\frac{a_n}{n!}\mathrm{He}_n(z),\qquad
a_n=\langle E(W_0+\sigma z)\mathrm{He}_n(z)\rangle .
\end{equation}
The Hermite polynomials are defined by $e^{tz-t^2/2}=\sum_n\mathrm{He}_n(z)t^n/n!$. The expansion converges in mean square because the level is bounded: it tends to $V_B$ when the well closes, and I set it to $V_B$ for $W\le0$. Hard walls would not do here. With $E\propto W^{-2}$, the Gaussian tail reaching $W=0$ makes the variance of the level infinite.

For two points whose normal variables have correlation $c$,
\begin{equation}
\left\langle e^{tz_1-t^2/2}\,e^{sz_2-s^2/2}\right\rangle=e^{cts}.
\end{equation}
Comparing powers of $t$ and $s$ gives $\langle\mathrm{He}_n(z_1)\mathrm{He}_l(z_2)\rangle=\delta_{nl}\,n!\,c^n$. The covariance of the potential is therefore
\begin{equation}
K(r)=\sum_{n\ge1}b_n\,c(r)^n,\qquad b_n=\frac{a_n^2}{n!}.
\label{cov}
\end{equation}
Each power of $c$ is again a Gaussian, with $\Lambda^2$ replaced by $\Lambda^2/n$, so the Fourier transform is
\begin{equation}
S(q)=\sum_{n\ge1}b_n\frac{\pi\Lambda^2}{n}e^{-q^2\Lambda^2/4n}.
\label{spec}
\end{equation}
The linear model has one term, with $b_1=E'(W_0)^2\sigma^2$. In the nonlinear model even the first term differs. The normal density $p$ obeys $zp=-p'$, so integration by parts gives
\begin{equation}
a_1=\langle zE(W_0+\sigma z)\rangle=\sigma\langle E'(W_0+\sigma z)\rangle .
\end{equation}
The slope at the mean width is replaced by the mean slope. If the mean slope is the larger in magnitude, then $S(q)$ exceeds the linear spectrum at every $q$, because all the other terms are non-negative. At equal height the nonlinear model then scatters more.

\subsection*{From spectrum to mobility}

For elastic scattering in one parabolic subband with in-plane mass $m$, the golden rule gives
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}\int\frac{d^2k'}{(2\pi)^2}\,S(|\mathbf k'-\mathbf k|)(1-\cos\vartheta)\,\delta(E_{k'}-E_k).
\end{equation}
The radial integral of the delta function is $m/\hbar^2$, and $q=2k\sin(\vartheta/2)$ on the energy shell. The two halves of the angular range are equal, so
\begin{equation}
\Gamma\equiv\frac\hbar\tau=\frac{m}{\pi\hbar^2}\int_0^\pi d\vartheta\,(1-\cos\vartheta)\,S\!\left(2k\sin\tfrac\vartheta2\right).
\label{rate}
\end{equation}
In two dimensions the density of states $D$ is constant. The conductivity is $e^2D\int(v^2/2)\tau(-f')\,d\epsilon$, where $\epsilon$ is the in-plane kinetic energy, $v^2/2=\epsilon/m$ and $f'=df/d\epsilon$. The density is $D\int f\,d\epsilon=D\int\epsilon(-f')\,d\epsilon$. Dividing the first by $e$ times the second,
\begin{equation}
\mu=\frac em\,\frac{\int\epsilon\,\tau(\epsilon)(-f')\,d\epsilon}{\int\epsilon(-f')\,d\epsilon}.
\end{equation}
In the linear model $\tau\propto\sigma^{-2}$ at every energy, hence $\mu\propto\sigma^{-2}$. The nonlinear model has no such power law and must be inverted numerically.

\subsection*{Which way the correction goes}

For small heights, expand the level about $W_0$. From $\langle z^2\rangle=1$ and $\langle z^4\rangle=3$,
\begin{align}
a_1&=\sigma E'+\tfrac12\sigma^3E'''+\dots,\\
a_2&=\langle(z^2-1)E\rangle=\sigma^2E''+\dots,
\end{align}
with derivatives taken at $W_0$. Thus $b_1=\sigma^2E'^2+\sigma^4E'E'''$ and $b_2=\sigma^4E''^2/2$ to this order, and at fixed energy
\begin{equation}
\frac{\Gamma_{\rm nl}}{\Gamma_{\rm lin}}=1+\sigma^2\left[\frac{E'''}{E'}+\frac R2\left(\frac{E''}{E'}\right)^2\right]+\dots
\label{small}
\end{equation}
Here $R$ is the ratio of the integrals \eqref{rate} for $c^2$ and for $c$. Doing the angular integral with \eqref{spec} gives
\begin{equation}
R=\frac{g(y/2)}{2g(y)},\quad g(y)=e^{-y}[I_0(y)-I_1(y)],\quad y=\frac{k^2\Lambda^2}{2},
\end{equation}
where $I_0$ and $I_1$ are modified Bessel functions. For slow electrons $g\to1$ and $R\to1/2$. For $k\Lambda\gg1$, $g\propto y^{-3/2}$ and $R\to\sqrt2$: the squared correlation has a shorter range and is better at scattering through large $q$.

For a hard-wall film, $E\propto W^{-2}$ gives $E''/E'=-3/W$ and $E'''/E'=12/W^2$. Used as a local expansion, with the tail problem set aside, \eqref{small} becomes
\begin{equation}
\frac{\Gamma_{\rm nl}}{\Gamma_{\rm lin}}\simeq1+\frac{\sigma^2}{W^2}\left(12+\frac92R\right).
\label{hard}
\end{equation}
Both contributions are positive. A linear analysis of such a film reports $\sigma_{\rm lin}=\sigma\sqrt{\Gamma_{\rm nl}/\Gamma_{\rm lin}}$, which is larger than $\sigma$. It also has a recognizable symptom: for the same interface and the same electron energy, the fitted amplitude grows as the film is thinned, although the physical height has not changed.

\subsection*{Your film in numbers}

I use rough typical values: masses of 0.916 (well), 0.5 (barrier) and 0.19 (in-plane) free-electron masses, a barrier of 3.1 eV, two occupied valleys and a density of $10^{12}$ cm$^{-2}$. The target of 1200 cm$^2$/Vs is held fixed, and screening is left out at first.

The level lies at 57.5 meV. Diagonalizing the Hamiltonian on a grid gives the same value. The derivatives at $W_0$ are
\begin{equation}
\begin{aligned}
E'&=-43.0\ \text{meV/nm},\qquad E''=48.2\ \text{meV/nm}^2,\\
E'''&=-72.0\ \text{meV/nm}^3 .
\end{aligned}
\end{equation}
At $\epsilon=k_BT$, $R=0.746$, and the bracket in \eqref{small} is
\begin{equation}
\frac{72.0}{43.0}+\frac{0.746}{2}\left(\frac{48.2}{43.0}\right)^2=1.67+0.47=2.14\ \text{nm}^{-2}.
\end{equation}
The full Hermite series evaluated at a height of 0.05 nm gives 2.15 nm$^{-2}$, which agrees up to the next order in $\sigma^2$. The hard-wall formula also does well if $W$ is the effective width $\pi/k_z=2.67$ nm, which includes the penetration into the oxide: $12/W^2=1.68$ nm$^{-2}$.

The two fits to 1200 cm$^2$/Vs give
\begin{equation}
\sigma_{\rm lin}=0.503\ \text{nm},\qquad\sigma_{\rm nl}=0.398\ \text{nm},\qquad
\frac{\sigma_{\rm nl}}{\sigma_{\rm lin}}=0.79 .
\end{equation}
At 0.398 nm the linear model gives 1918 cm$^2$/Vs, and its inverse-square law recovers your amplitude: $0.398\sqrt{1918/1200}=0.503$ nm. Your colleague's low mobility is explained too. At 0.503 nm the nonlinear model gives 486 cm$^2$/Vs, about 2.5 times below the target (about 570 cm$^2$/Vs if the level is held constant below a width of 1 nm, so this value is sensitive to the thinnest spots). Your amplitude had already been enlarged to make up for the missing nonlinearity, which the second model then adds explicitly.

The extra scattering can be divided up at the common height of 0.398 nm. The mean slope is 49.9 meV/nm in magnitude, so the first Hermite term exceeds the linear variance by a factor of $(49.9/43.0)^2=1.35$. The total variance exceeds it by a factor of $(21.25/17.10)^2=1.54$. Most of the increase is thus a steeper effective slope; the remainder comes from the higher terms, chiefly $n=2$, which carries 11\% of the nonlinear variance.

The two fits agree much better on the potential than on the height. The linear fit has an rms potential of $43.0\times0.503=21.6$ meV, and the nonlinear fit has 21.3 meV. In this example the mobility fixes the potential to within about 2\%, while the inferred heights differ by 21\% of the linear value.

As a test of \eqref{spec}, random surfaces with $\sigma=0.398$ nm were generated and the local level was computed on each. For $q$ between 0.3 and 0.7 nm$^{-1}$, the nonlinear power exceeded the linear power by a factor of 1.48; the series gives 1.47.

\subsection*{When the height is not smaller}

The reduction is not a general property of nonlinear models. Suppose a uniform field $F$ presses electrons against a hard wall at $z=\Delta$, with potential energy $eFz$ beyond it. Setting $z=\Delta+z'$ gives the unshifted problem plus the constant $eF\Delta$. In the local-level model the shift is then linear for any $\Delta$, and both fits return the same height.

The correction can also reverse. In a finite well, \eqref{slope} gives $E'\to0$ for $W\to\infty$, where $E\to0$, and also for $W\to0$, where $\kappa\to0$ makes the denominator diverge. Between these limits $|E'|$ has a maximum. There $E''=0$, and $E'''/E'<0$ for an ordinary quadratic maximum, so the bracket in \eqref{small} is negative whatever the value of $R$. Any change of width then makes the slope less steep.

Take a narrow GaAs-like well with a mass of 0.067 free-electron masses throughout and a low barrier of 0.25 eV. The steepest slope occurs at a width of 1.62 nm. With the same correlation length and a true height of 0.40 nm, matching the rate at $\epsilon=k_BT$ makes the linear model report 0.384 nm. Here the nonlinear model needs the larger height, by about 4\%.

\subsection*{How far to trust 0.40 nm}

At a given true height, the ratio of that height to the one a linear fit reports depends little on the changes tested here, even where the mobility changes strongly. To estimate strong static screening, multiply the potential by $q/(q+q_s)$, with $q_s=2\pi e^2(\partial n/\partial\mu_c)/\varepsilon$ in Gaussian units, where $n$ is the sheet density and $\mu_c$ the chemical potential. Treating the electrons as a thin sheet and using the oxide permittivity gives $q_s=0.80$ nm$^{-1}$. At the fixed height of 0.398 nm the nonlinear mobility rises from 1200 to about 5300 cm$^2$/Vs. A linear fit to the original target would now need 1.07 nm, far too large for a linear expansion in this film. Yet the ratio of true height to linear-fit height, at the fixed true height, moves only from 0.79 to 0.78. The ratio does depend on the height itself: without screening it is $\sqrt{486/1200}=0.64$ at a true height of 0.503 nm. Refitting the original target with screening would require a larger nonlinear height, so the value 0.78 would not apply to that fit.

At a true height of 0.398 nm and without screening, replacing the correlation by $e^{-\sqrt2r/\Lambda}$ gives a ratio of 0.81, although such a surface has an unbounded rms slope and does not meet the assumption of slow variation. Holding the level constant below a width of 1 nm, where an effective-mass description is doubtful, leaves it at 0.79. At this height the rare, very thin spots therefore do not cause the effect. At 0.503 nm they matter more: the same change moves the ratio from 0.64 to 0.69.

The local-level assumption can be examined in a hard-wall film of width 2.67 nm with one sinusoidal wall, solved in two dimensions. For an amplitude of $\sqrt2\,\sigma_{\rm nl}=0.56$ nm and a period of $\pi\Lambda=9.4$ nm, the first band gap is 25.8 meV. The local-level model gives 25.2 meV and the linear model 24.1 meV. For this wave the local level recovers more than half of what the linear model misses, and the remainder has the same sign. This gap, however, tests only the part of the potential that has the period of the wave. The quadratic part of the level has half that period, where the assumption of slow variation is poorer and the error is large: for the same wave the second gap, at the zone centre, is 2.4 meV, against 7.6 meV in the local-level model and 3.2 meV in the linear one. The agreement in the first gap also depends on the period: at 5 nm and the same amplitude the full gap is 23.8 meV, below the linear value of 24.2 meV, while the local level gives 25.7 meV. The value 0.40 nm is therefore a height within the local-level model, not a corrected physical height.

A slower and shallower wave, with amplitude 0.2 nm and period 100 nm, gives gaps of 3.22 meV in both the full and local-level calculations but 3.48 meV in the linear one. That the linear gap is now too large does not contradict the result for scattering. In such a slow wave the lowest states collect where the film is widest, and their spacing grows with the local slope there, which is smaller than at the mean width.

The Born approximation also limits the absolute mobility: $\Gamma/\epsilon=0.52$ at $\epsilon=k_BT$, which is not small, and it reaches 1.5 at $\epsilon=k_BT/2$, where the approximation fails. Thermal occupation of higher levels and nonparabolicity matter less at this density. The next subband lies 172 meV higher and the other valleys 123 meV higher, with Boltzmann factors of 0.13\% and 0.85\% before their numbers of states are counted; with them, the four other valleys hold about 4\% of the electrons. Nonparabolicity, measured by $\alpha E$ with $\alpha=0.5$ eV$^{-1}$, is about 3\%.

For a real silicon film, amplitudes of a few tenths of a nanometre and correlation lengths of one to a few nanometres are roughly the usual range, so 3 nm is on the long side. Real films have two rough interfaces. If these are independent, with equal heights and the same correlation function, the width variance is the sum of the two. If only the local width matters, the height of each interface is then the value above divided by $\sqrt2$: 0.28 nm from the nonlinear fit and 0.36 nm from the linear one. This leaves out scattering where the film bends at constant width, which the local level does not see. The measured mobility also contains phonon and charge scattering, which must be separated before any roughness fit. Finally, $10^{12}$ cm$^{-2}$ is a low density for a transistor that is switched on. For a symmetric double gate and electrons spread evenly across the film, the gate-field drop from surface to centre is $\pi e^2nW_0/2\varepsilon_{\rm Si}=4.8$ meV here and grows in proportion to density; at $10^{13}$ cm$^{-2}$ it would be 48 meV, comparable with the level itself. The flat-well slope, and with it the ratio 0.79, should not be carried over to that regime.

So compare your 0.50 nm only with other linear fits for films of the same width and similar confinement, made under the same screening and correlation assumptions. In films of different width, the same interface gives different linear-fit amplitudes. Before comparing with a measured height, refit the mobility with a nonlinear model that is valid for the lateral wavelengths involved (the local level used here needs slowly varying roughness), and compare the fitted and measured height spectra over the same range of lateral wavelengths. Filtering only one of them would make their rms heights differ even for the same interface. The numerical output below gives the main values used here; its higher derivatives of the level are finite differences with a step of 0.05 nm and are uncertain in the last digit.

\section*{Table of computed values}
\begin{verbatim}
Film width 2.5 nm, correlation length 3.0 nm, T 300 K
Masses (m0): well 0.916, barrier 0.5, lateral 0.19
Barrier 3.1 eV, density 1.0e+12 cm^-2, kT 25.85 meV
Target roughness mobility 1200 cm2/Vs
Level E(W0) 57.49 meV; grid diagonalization 57.49 meV
Slope dE/dW at W0 -43.00 meV/nm; difference -43.00 meV/nm
Second derivative 48.22 meV/nm2, third -72.1 meV/nm3
Height from linear fit 0.5028 nm
Height from nonlinear fit 0.3977 nm
Ratio nonlinear/linear height 0.7910
Linear model at nonlinear height: 1918 cm2/Vs
Nonlinear model at linear height: 486 cm2/Vs
Mean slope over heights -49.88 meV/nm
rms level fluctuation 21.25 meV
Linear-model rms at same height 17.10 meV
Variance shares n=1,2,3: 87.19, 10.71, 1.66 %
Covariance at c=0.5: direct 209.916, series 209.916 meV2
Spectrum ratio, q 0.3-0.7 /nm: surfaces 1.4828, series 1.4729
hbar/tau at E=kT: formula 13.444, state sum 13.446 meV
Shape ratio R at E=kT 0.7460
Small-height coefficient: law 2.147, series 2.152 nm^-2
Opposite case: mass 0.067 m0, barrier 0.25 eV, width 1.620 nm
Opposite case: true height 0.4 nm, linear fit 0.3838 nm (E=kT)
Screening wavevector (strong bound) 0.796 /nm
Screened nonlinear mobility 5268 cm2/Vs
Screened linear fit to target 1.068 nm
Height ratio at fixed true height: base 0.7910
Height ratio with screening 0.7803
Height ratio, exponential correlation 0.8146
Height ratio, level frozen below 1 nm width 0.7943
Wavy film: effective width 2.672 nm, amplitude 0.562 nm, period 9.42 nm
Wavy-film gap: full 25.79, local level 25.17, linear 24.09 meV
Slow wave (0.2 nm, 100 nm) gap: full 3.223, local 3.219, linear 3.481 meV
Next subband above by 171.9 meV, Boltzmann factor 1.3e-03
Other valleys above by 123.3 meV, Boltzmann factor 8.5e-03
Nonparabolicity alpha*E (alpha 0.5 /eV) 2.9 %
Gate-field drop, surface to centre 4.83 meV
Level broadening/kT at E=kT 0.520
\end{verbatim}
